# Gibbs–Konovalov Slopes, Congruent Points and the Dilute Liquidus Limit: a numerical check

```python
"""Gibbs-Konovalov slopes of the liquidus and solidus of a binary A-B.

Result under test (fixed pressure, x = mole fraction of B):
  dT/dx_liq = (x_sol - x_liq) T G_liq'' / Q_sol
  dT/dx_sol = (x_sol - x_liq) T G_sol'' / Q_liq
G'' is the second composition derivative of the molar Gibbs energy.
Q_sol (Q_liq) is the sum over A, B of the mole fraction in the solid
(liquid) times the partial molar enthalpy of liquid minus solid.
Also tested: the nature of congruent points and the dilute limit
  slope = -(1 - k) R T_A^2 / H_A,  k = x_sol / x_liq  for x -> 0,
with T_A, H_A the melting temperature and fusion enthalpy of pure A.
Energies in J/mol, temperatures in K; pure solids are the energy zero.
"""
import numpy as np
import sympy as sp
from scipy.constants import R
from scipy.optimize import brentq, minimize_scalar, root
from scipy.special import expit, logit

X, T = sp.symbols("x T", positive=True)


class Phase:
    """Molar Gibbs energy g, its x-derivatives g1, g2, and enthalpy h, h1."""

    def __init__(self, gibbs):
        enthalpy = sp.expand(gibbs - T * sp.diff(gibbs, T))

        def numeric(expression):
            return sp.lambdify((X, T), expression, "numpy")

        self.g = numeric(gibbs)
        self.g1 = numeric(sp.diff(gibbs, X))
        self.g2 = numeric(sp.diff(gibbs, X, 2))
        self.h = numeric(enthalpy)
        self.h1 = numeric(sp.diff(enthalpy, X))

    def potentials(self, x, t):
        g, g1 = self.g(x, t), self.g1(x, t)
        return np.array([g - x * g1, g + (1 - x) * g1])

    def partial_enthalpies(self, x, t):
        h, h1 = self.h(x, t), self.h1(x, t)
        return np.array([h - x * h1, h + (1 - x) * h1])


def make_system(t_a, h_a, t_b, h_b, excess_liq, excess_sol):
    mixing = R * T * (X * sp.log(X) + (1 - X) * sp.log(1 - X))
    fusion = (1 - X) * h_a * (1 - T / t_a) + X * h_b * (1 - T / t_b)
    return Phase(fusion + mixing + excess_liq), Phase(mixing + excess_sol)


def tie_line(system, x_known, known="liquid"):
    """Equal chemical potentials; returns x_liq, x_sol, temperature."""
    liq, sol = system
    t_start = brentq(lambda t: liq.g(x_known, t) - sol.g(x_known, t),
                     300.0, 3000.0)

    def compositions(u):
        other = expit(u)
        return (x_known, other) if known == "liquid" else (other, x_known)

    def mismatch(v):
        xl, xs = compositions(v[0])
        t = 1000.0 * v[1]
        return (liq.potentials(xl, t) - sol.potentials(xs, t)) / (R * t)

    v = np.array([logit(x_known), t_start / 1000.0])
    for _ in range(2):
        v = root(mismatch, v, tol=1e-13).x
    assert np.max(np.abs(mismatch(v))) < 1e-11
    xl, xs = compositions(v[0])
    return float(xl), float(xs), float(1000.0 * v[1])


def traced_slope(system, x, known, step=1e-4):
    upper = tie_line(system, x + step, known)[2]
    lower = tie_line(system, x - step, known)[2]
    return (upper - lower) / (2 * step)


def traced_curvature(system, x, known, step=2e-3):
    t = [tie_line(system, x + j * step, known)[2] for j in (-1, 0, 1)]
    return (t[0] - 2 * t[1] + t[2]) / step**2


def transfer_heats(system, xl, xs, t):
    """Q_sol and Q_liq from the partial molar enthalpies."""
    liq, sol = system
    gap = liq.partial_enthalpies(xl, t) - sol.partial_enthalpies(xs, t)
    return ((1 - xs) * gap[0] + xs * gap[1],
            (1 - xl) * gap[0] + xl * gap[1])


def formula_slopes(system, xl, xs, t):
    liq, sol = system
    q_sol, q_liq = transfer_heats(system, xl, xs, t)
    return ((xs - xl) * t * liq.g2(xl, t) / q_sol,
            (xs - xl) * t * sol.g2(xs, t) / q_liq)


def enthalpy_on_adding(phase, x_phase, x_added, t, amount=1e-4):
    """Enthalpy gained by one mole of phase per mole of matter added."""
    def total(e):
        return (1 + e) * phase.h((x_phase + e * x_added) / (1 + e), t)
    return (total(amount) - total(-amount)) / (2 * amount)


def check_global_stability(system, xl, xs, t):
    """Both Gibbs energy curves must lie on or above the common tangent."""
    liq, sol = system
    grid = np.linspace(0.001, 0.999, 999)
    mu = liq.potentials(xl, t)
    tangent = (1 - grid) * mu[0] + grid * mu[1]
    assert np.min(liq.g(grid, t) - tangent) > -1e-6
    assert np.min(sol.g(grid, t) - tangent) > -1e-6


def congruent_point(system, x_start):
    """Touching Gibbs energy curves: equal value and equal slope."""
    liq, sol = system

    def touching(v):
        t = 1000 * v[1]
        return [(liq.g(v[0], t) - sol.g(v[0], t)) / (R * t),
                (liq.g1(v[0], t) - sol.g1(v[0], t)) / (R * t)]

    t_start = tie_line(system, x_start)[2]
    v = root(touching, [x_start, t_start / 1000], tol=1e-13).x
    assert np.max(np.abs(touching(v))) < 1e-10
    return float(v[0]), float(1000 * v[1])


T_A, H_A, T_B, H_B = 1200.0, 12000.0, 1000.0, 9000.0
w_low = -4000 + 2 * T
w_high = 8000 - T
cases = {"minimum": (w_low, w_high), "maximum": (w_high, w_low)}

print(f"Pure A: T_A = {T_A:.0f} K, fusion enthalpy = {H_A:.0f} J/mol")
print(f"Pure B: T_B = {T_B:.0f} K, fusion enthalpy = {H_B:.0f} J/mol")

for name, (w_liq, w_sol) in cases.items():
    system = make_system(T_A, H_A, T_B, H_B,
                         X * (1 - X) * w_liq, X * (1 - X) * w_sol)
    liq, sol = system
    print(f"--- Model with congruent {name}: W_liq = {w_liq}, "
          f"W_sol = {w_sol} J/mol (T in K)")

    # Slopes of both boundaries, and the physical meaning of the heats.
    worst = 0.0
    for x in (0.05, 0.1, 0.2, 0.3, 0.4, 0.5, 0.6, 0.7, 0.8, 0.9):
        xl, xs, t = tie_line(system, x, "liquid")
        check_global_stability(system, xl, xs, t)
        traced_l = traced_slope(system, xl, "liquid")
        traced_s = traced_slope(system, xs, "solid")
        formula_l, formula_s = formula_slopes(system, xl, xs, t)
        worst = max(worst, abs(traced_l - formula_l),
                    abs(traced_s - formula_s))
        q_sol, q_liq = transfer_heats(system, xl, xs, t)
        dissolve = enthalpy_on_adding(liq, xl, xs, t) - sol.h(xs, t)
        draw_off = liq.h(xl, t) - enthalpy_on_adding(sol, xs, xl, t)
        assert abs(dissolve - q_sol) < 1e-2
        assert abs(draw_off - q_liq) < 1e-2
        if name == "minimum" and x in (0.05, 0.2, 0.4, 0.8):
            print(f"x_liq = {xl:.2f}: x_sol = {xs:.4f}, T = {t:.2f} K")
            print(f"  liquidus slope: traced {traced_l:.2f}, "
                  f"formula {formula_l:.2f} K")
            print(f"  solidus slope: traced {traced_s:.2f}, "
                  f"formula {formula_s:.2f} K")
        if name == "minimum" and x == 0.2:
            plain = liq.h(xl, t) - sol.h(xs, t)
            wrong = formula_l * q_sol / plain
            assert abs(wrong / traced_l - 1) > 0.01
            print(f"  G_liq'' = {liq.g2(xl, t):.0f}, "
                  f"G_sol'' = {sol.g2(xs, t):.0f} J/mol")
            print(f"  Q_sol = {q_sol:.1f}, Q_liq = {q_liq:.1f}, "
                  f"H_liq - H_sol = {plain:.1f} J/mol")
            print(f"  liquidus slope if H_liq - H_sol replaced Q_sol: "
                  f"{wrong:.2f} K")
    assert worst < 1e-3
    print(f"Largest slope error, 10 tie-lines, both curves: {worst:.1e} K")

    # The extremum of the traced liquidus must be the congruent point.
    sign = 1 if name == "minimum" else -1
    found = minimize_scalar(lambda x: sign * tie_line(system, x)[2],
                            bounds=(0.02, 0.98), method="bounded",
                            options={"xatol": 1e-8})
    xl, xs, t = tie_line(system, float(found.x))
    assert 0.05 < xl < 0.95 and abs(xl - xs) < 1e-4
    xc, tc = congruent_point(system, xl)
    assert abs(xc - xl) < 1e-4 and abs(tc - t) < 1e-5
    assert abs(traced_slope(system, xc, "liquid")) < 1e-3
    assert abs(traced_slope(system, xc, "solid")) < 1e-3
    stiff_l, stiff_s = liq.g2(xc, tc), sol.g2(xc, tc)
    heat = liq.h(xc, tc) - sol.h(xc, tc)
    assert heat > 0 and sign * (stiff_l - stiff_s) > 0
    ratio = (tie_line(system, xc + 1e-3)[1]
             - tie_line(system, xc - 1e-3)[1]) / 2e-3
    assert abs(ratio / (stiff_l / stiff_s) - 1) < 1e-3
    curve_l = tc * stiff_l * (stiff_l - stiff_s) / (stiff_s * heat)
    curve_s = tc * stiff_s * (stiff_l - stiff_s) / (stiff_l * heat)
    seen_l = traced_curvature(system, xc, "liquid")
    seen_s = traced_curvature(system, xc, "solid")
    assert abs(seen_l / curve_l - 1) < 2e-3
    assert abs(seen_s / curve_s - 1) < 2e-3
    print(f"Congruent point: x = {xc:.4f}, T = {tc:.2f} K, "
          f"heat of melting = {heat:.1f} J/mol")
    print(f"  G_liq'' = {stiff_l:.0f}, G_sol'' = {stiff_s:.0f} J/mol, "
          f"dx_sol/dx_liq = {ratio:.4f}")
    print(f"  liquidus curvature: traced {seen_l:.1f}, "
          f"formula {curve_l:.1f} K")
    print(f"  solidus curvature: traced {seen_s:.1f}, "
          f"formula {curve_s:.1f} K")

    # Dilute limit: chord slopes extrapolated to zero solute.
    w_gap = float((w_liq - w_sol).subs(T, T_A))
    k = np.exp((H_B * (1 - T_A / T_B) + w_gap) / (R * T_A))
    m_liq = -(1 - k) * R * T_A**2 / H_A
    m_sol = m_liq / k

    def limit_slope(known):
        chord = [(tie_line(system, x, known)[2] - T_A) / x
                 for x in (1e-4, 5e-5)]
        return 2 * chord[1] - chord[0]

    tiny = tie_line(system, 1e-6)
    assert abs(tiny[1] / tiny[0] / k - 1) < 1e-4
    assert abs(tiny[0] * liq.g2(tiny[0], tiny[2]) / (R * T_A) - 1) < 1e-4
    lim_l, lim_s = limit_slope("liquid"), limit_slope("solid")
    assert abs(lim_l / m_liq - 1) < 1e-4
    assert abs(lim_s / m_sol - 1) < 1e-4
    print(f"Dilute B in A: k = {k:.4f}")
    print(f"  liquidus slope: traced {lim_l:.2f}, formula {m_liq:.2f} K "
          f"({m_liq / 100:.3f} K per at.%)")
    print(f"  solidus slope: traced {lim_s:.2f}, formula {m_sol:.2f} K")
    if name == "minimum":
        for x in (0.01, 0.05, 0.10):
            xl, xs, t = tie_line(system, x)
            inferred = R * T_A**2 * (1 - xs / xl) * xl / (T_A - t)
            print(f"  x_liq = {x:.2f}: T = {t:.2f} K, dilute line "
                  f"{T_A + m_liq * x:.2f} K, inferred H_A = "
                  f"{inferred:.0f} J/mol")

# Congruent point with equal G'': stationary, but not an extremum.
cubic = 4000.0
flat = make_system(900.0, 9000.0, 1100.0, 11000.0,
                   cubic * X * (1 - X) * (1 - 2 * X), sp.Integer(0))
xl, xs, tc = tie_line(flat, 0.5)
assert abs(xs - 0.5) < 1e-8 and abs(tc - 1000.0) < 1e-6
assert abs(flat[0].g2(0.5, tc) - flat[1].g2(0.5, tc)) < 1e-6
print("--- Model with equal G'' at the congruent point")
print(f"Melting points 900 and 1100 K, cubic excess term {cubic:.0f} J/mol")
print(f"Congruent point: x = {xl:.2f}, T = {tc:.3f} K")
for known in ("liquid", "solid"):
    assert abs(traced_slope(flat, 0.5, known)) < 1e-3
    assert abs(traced_curvature(flat, 0.5, known)) < 1e-1
    temperatures = [tie_line(flat, x, known)[2]
                    for x in np.linspace(0.05, 0.95, 19)]
    assert np.all(np.diff(temperatures) > 0)
for x in (0.3, 0.4, 0.6, 0.7):
    xl, xs, t = tie_line(flat, x)
    check_global_stability(flat, xl, xs, t)
    assert xs > xl and (t - tc) * (x - 0.5) > 0
    print(f"  x_liq = {xl:.2f}: x_sol = {xs:.4f}, T = {t:.3f} K")

print("all tests passed")
```

It prints:

```
Pure A: T_A = 1200 K, fusion enthalpy = 12000 J/mol
Pure B: T_B = 1000 K, fusion enthalpy = 9000 J/mol
--- Model with congruent minimum: W_liq = 2*T - 4000, W_sol = 8000 - T J/mol (T in K)
x_liq = 0.05: x_sol = 0.0186, T = 1167.79 K
  liquidus slope: traced -649.55, formula -649.55 K
  solidus slope: traced -1683.39, formula -1683.39 K
x_liq = 0.20: x_sol = 0.0849, T = 1068.16 K
  liquidus slope: traced -676.89, formula -676.89 K
  solidus slope: traced -1317.79, formula -1317.79 K
  G_liq'' = 59235, G_sol'' = 100464 J/mol
  Q_sol = 10760.2, Q_liq = 9374.0, H_liq - H_sol = 10138.6 J/mol
  liquidus slope if H_liq - H_sol replaced Q_sol: -718.39 K
x_liq = 0.40: x_sol = 0.2273, T = 933.08 K
  liquidus slope: traced -648.69, formula -648.69 K
  solidus slope: traced -630.30, formula -630.30 K
x_liq = 0.80: x_sol = 0.8816, T = 898.55 K
  liquidus slope: traced 463.73, formula 463.73 K
  solidus slope: traced 551.10, formula 551.10 K
Largest slope error, 10 tie-lines, both curves: 5.4e-05 K
Congruent point: x = 0.6139, T = 843.11 K, heat of melting = 7314.0 J/mol
  G_liq'' = 34201, G_sol'' = 15260 J/mol, dx_sol/dx_liq = 2.2412
  liquidus curvature: traced 4893.4, formula 4893.6 K
  solidus curvature: traced 974.2, formula 974.2 K
Dilute B in A: k = 0.3598
  liquidus slope: traced -638.79, formula -638.79 K (-6.388 K per at.%)
  solidus slope: traced -1775.59, formula -1775.59 K
  x_liq = 0.01: T = 1193.60 K, dilute line 1193.61 K, inferred H_A = 11935 J/mol
  x_liq = 0.05: T = 1167.79 K, dilute line 1168.06 K, inferred H_A = 11666 J/mol
  x_liq = 0.10: T = 1135.05 K, dilute line 1136.12 K, inferred H_A = 11301 J/mol
--- Model with congruent maximum: W_liq = 8000 - T, W_sol = 2*T - 4000 J/mol (T in K)
Largest slope error, 10 tie-lines, both curves: 1.1e-04 K
Congruent point: x = 0.3957, T = 1325.60 K, heat of melting = 13682.4 J/mol
  G_liq'' = 32745, G_sol'' = 48792 J/mol, dx_sol/dx_liq = 0.6711
  liquidus curvature: traced -1043.4, formula -1043.4 K
  solidus curvature: traced -2316.5, formula -2316.5 K
Dilute B in A: k = 1.9377
  liquidus slope: traced 935.57, formula 935.57 K (9.356 K per at.%)
  solidus slope: traced 482.83, formula 482.83 K
--- Model with equal G'' at the congruent point
Melting points 900 and 1100 K, cubic excess term 4000 J/mol
Congruent point: x = 0.50, T = 1000.000 K
  x_liq = 0.30: x_sol = 0.3249, T = 994.788 K
  x_liq = 0.40: x_sol = 0.4070, T = 999.283 K
  x_liq = 0.60: x_sol = 0.6069, T = 1000.883 K
  x_liq = 0.70: x_sol = 0.7235, T = 1007.537 K
all tests passed
```
